# Rotating piezoelectric d and e matrices through full tensors: verification in Python

```python
"""Result under test: piezoelectric matrices rotated through full tensors obey
e' = d' C', if the shear factor of two is applied to d and not to e or C.
d: charge per stress (3x6), e: charge per strain (3x6), C: stiffness at constant
electric field (6x6), a: orthogonal matrix whose rows are the new axes.
Voigt order: 11, 22, 33, 23, 13, 12; strain vectors hold doubled shears.
All calculations are in SI units; printed values are scaled."""
import itertools
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def unpack_piezo(matrix, shear_factor):
    tensor = np.zeros((3, 3, 3))
    for col, (j, k) in enumerate(PAIRS):
        value = matrix[:, col] / (shear_factor if j != k else 1)
        tensor[:, j, k] = value
        tensor[:, k, j] = value
    return tensor


def pack_piezo(tensor, shear_factor):
    return np.array([tensor[:, j, k] * (shear_factor if j != k else 1)
                     for j, k in PAIRS]).T


def rotate_piezo(matrix, a, shear_factor):
    tensor = unpack_piezo(matrix, shear_factor)
    turned = np.einsum('il,jm,kn,lmn->ijk', a, a, a, tensor, optimize=True)
    return pack_piezo(turned, shear_factor)


def unpack_stiffness(matrix):
    tensor = np.zeros((3, 3, 3, 3))
    for row, (i, j) in enumerate(PAIRS):
        for col, (k, l) in enumerate(PAIRS):
            for p, q in ((i, j), (j, i)):
                for r, s in ((k, l), (l, k)):
                    tensor[p, q, r, s] = matrix[row, col]
    return tensor


def rotate_stiffness(matrix, a):
    turned = np.einsum('ip,jq,kr,ls,pqrs->ijkl', a, a, a, a,
                       unpack_stiffness(matrix), optimize=True)
    return np.array([[turned[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])


def relative_gap(x, y):
    return np.max(np.abs(np.asarray(x) - y)) / np.max(np.abs(y))


def identity_gap(d, e, C, a, d_factor=2, e_factor=1):
    product = rotate_piezo(d, a, d_factor) @ rotate_stiffness(C, a)
    return relative_gap(product, rotate_piezo(e, a, e_factor))


def response_in_new_frame(d, e, C, a):
    """Load the crystal with unit stresses and strains set in the new frame."""
    d_new, e_new, C_new = np.zeros((3, 6)), np.zeros((3, 6)), np.zeros((6, 6))
    for col, (j, k) in enumerate(PAIRS):
        load = np.zeros((3, 3))
        load[j, k] = load[k, j] = 1.0
        stress = a.T @ load @ a
        d_new[:, col] = a @ (d @ np.array([stress[p] for p in PAIRS]))
        if j != k:
            load = load / 2
        strain = a.T @ load @ a
        strain_vector = np.array([strain[p] + (strain[p] if p[0] != p[1] else 0)
                                  for p in PAIRS])
        e_new[:, col] = a @ (e @ strain_vector)
        stress = np.zeros((3, 3))
        for value, (p, q) in zip(C @ strain_vector, PAIRS):
            stress[p, q] = stress[q, p] = value
        stress = a @ stress @ a.T
        C_new[:, col] = [stress[p] for p in PAIRS]
    return d_new, e_new, C_new


def tilt_about_y(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, 0, -s], [0, 1, 0], [s, 0, c]])


# General tests: triclinic matrices without any symmetry, random rotations.
rng = np.random.default_rng(7)
d_tri = rng.normal(size=(3, 6))
root = rng.normal(size=(6, 6))
C_tri = root @ root.T + 6 * np.eye(6)
e_tri = d_tri @ C_tri
full_contraction = np.einsum('ilm,lmjk->ijk', unpack_piezo(d_tri, 2),
                             unpack_stiffness(C_tri))
assert relative_gap(pack_piezo(full_contraction, 1), e_tri) < 1e-12
largest_gap = 0.0
for _ in range(20):
    a = Rotation.from_rotvec(rng.normal(size=3)).as_matrix()
    d_rot, e_rot = rotate_piezo(d_tri, a, 2), rotate_piezo(e_tri, a, 1)
    C_rot = rotate_stiffness(C_tri, a)
    for tensor_road, load_road in zip((d_rot, e_rot, C_rot),
                                      response_in_new_frame(d_tri, e_tri, C_tri, a)):
        assert relative_gap(tensor_road, load_road) < 1e-11
    # Converse effect: strain made by a field given in the new frame.
    field = rng.normal(size=3)
    v = d_tri.T @ (a.T @ field)
    strain = np.array([[v[0], v[5]/2, v[4]/2], [v[5]/2, v[1], v[3]/2],
                       [v[4]/2, v[3]/2, v[2]]])
    strain = a @ strain @ a.T
    expected = [strain[p] * (1 if p[0] == p[1] else 2) for p in PAIRS]
    assert relative_gap(d_rot.T @ field, np.array(expected)) < 1e-11
    largest_gap = max(largest_gap, identity_gap(d_tri, e_tri, C_tri, a))
    assert identity_gap(d_tri, e_tri, C_tri, a, d_factor=1) > 1e-3
    assert identity_gap(d_tri, e_tri, C_tri, a, e_factor=2) > 1e-3
assert largest_gap < 1e-11

# Signed axis permutations cannot reveal a wrong shear factor if the same factor
# is used in both unpacking and packing.
permutation_count = 0
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        a = np.diag(signs) @ np.eye(3)[list(order)]
        assert identity_gap(d_tri, e_tri, C_tri, a, d_factor=1) < 1e-12
        assert identity_gap(d_tri, e_tri, C_tri, a, e_factor=2) < 1e-12
        permutation_count += 1

# A rotation matrix times a scale factor breaks the identity by its fourth power.
scale = 1.01
a = scale * Rotation.from_rotvec([0.3, -0.8, 0.5]).as_matrix()
product = rotate_piezo(d_tri, a, 2) @ rotate_stiffness(C_tri, a)
scaled_e = rotate_piezo(e_tri, a, 1)
scale_ratio = np.sum(product * scaled_e) / np.sum(scaled_e**2)
assert relative_gap(product, scale**4 * scaled_e) < 1e-11

# Example: rough rounded constants typical of tetragonal barium titanate.
d31, d33, d15 = -35e-12, 90e-12, 550e-12
C11, C12, C13, C33, C44, C66 = np.array([220, 130, 110, 150, 60, 130]) * 1e9
d = np.array([[0, 0, 0, 0, d15, 0], [0, 0, 0, d15, 0, 0],
              [d31, d31, d33, 0, 0, 0]])
C = np.diag([C11, C11, C33, C44, C44, C66])
C[0, 1] = C[1, 0] = C12
C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = C13
assert np.linalg.eigvalsh(C).min() > 0
e = d @ C
e31, e33, e15 = e[2, 0], e[2, 2], e[0, 4]
theta = np.pi / 4
a = tilt_about_y(theta)
d_new, e_new, C_new = rotate_piezo(d, a, 2), rotate_piezo(e, a, 1), rotate_stiffness(C, a)
example_gap = relative_gap(d_new @ C_new, e_new)
assert example_gap < 1e-12

# Closed forms for the tilted longitudinal coefficients and for the errors.
for angle in np.linspace(0.1, 3.0, 12):
    c, s = np.cos(angle), np.sin(angle)
    turn = tilt_about_y(angle)
    d_long, e_long = rotate_piezo(d, turn, 2)[2, 2], rotate_piezo(e, turn, 1)[2, 2]
    assert abs(d_long - c*(d33*c*c + (d31 + d15)*s*s)) < 1e-12 * d15
    assert abs(e_long - c*(e33*c*c + (e31 + 2*e15)*s*s)) < 1e-12 * e15
    assert abs(rotate_piezo(d, turn, 1)[2, 2] - d_long - c*s*s*d15) < 1e-12 * d15
    assert abs(rotate_piezo(e, turn, 2)[2, 2] - e_long + c*s*s*e15) < 1e-12 * e15
search = minimize_scalar(lambda t: -1e12 * rotate_piezo(d, tilt_about_y(t), 2)[2, 2],
                         bounds=(0, np.pi/2), method='bounded',
                         options={'xatol': 1e-9})
best_angle = np.arccos(np.sqrt((d31 + d15) / (3*(d31 + d15 - d33))))
assert abs(search.x - best_angle) < 1e-5  # flat maximum limits the search

d_wrong, e_wrong = rotate_piezo(d, a, 1), rotate_piezo(e, a, 2)
gap_d_wrong = identity_gap(d, e, C, a, d_factor=1)
gap_e_wrong = identity_gap(d, e, C, a, e_factor=2)
assert min(gap_d_wrong, gap_e_wrong) > 0.05

# A turn about the polar axis leaves d and e unchanged and hides a wrong factor
# that is used in both unpacking and packing.
polar_turn = Rotation.from_rotvec([0, 0, np.pi/6]).as_matrix()
for factor in (1, 2):
    assert relative_gap(rotate_piezo(d, polar_turn, factor), d) < 1e-12
    assert relative_gap(rotate_piezo(e, polar_turn, factor), e) < 1e-12
assert relative_gap(rotate_stiffness(C, polar_turn), C) > 0.01
assert identity_gap(d, e, C, polar_turn, d_factor=1) < 1e-12

# The opposite rotation passes the identity, but gives other coefficients.
d_opposite = rotate_piezo(d, a.T, 2)
assert identity_gap(d, e, C, a.T) < 1e-12
assert relative_gap(d_opposite, d_new) > 0.1

# Stiffness at constant displacement, checked through the compliance.
eps_clamped = np.diag([2000, 2000, 60]) * epsilon_0
eps_free = eps_clamped + d @ e.T
C_disp = C + e.T @ np.linalg.inv(eps_clamped) @ e
compliance_disp = np.linalg.inv(C) - d.T @ np.linalg.inv(eps_free) @ d
assert relative_gap(np.linalg.inv(compliance_disp), C_disp) < 1e-10
e_from_disp = d_new @ rotate_stiffness(C_disp, a)
assert relative_gap(e_from_disp, e_new) > 0.05

# Neglected quadratic electrostriction, for a field along the new z axis.
P_s, field = 0.26, 1e5
Q11 = d33 / (2 * eps_free[2, 2] * P_s)
Q12 = d31 / (2 * eps_free[2, 2] * P_s)
Q44 = d15 / (eps_free[0, 0] * P_s)


def strain_along_new_z(E):
    P = np.array([0, 0, P_s]) + eps_free @ (E * a[2])
    S = np.diag([Q11*P[i]**2 + Q12*(P @ P - P[i]**2) for i in range(3)])
    S[0, 2] = S[2, 0] = Q44 * P[0] * P[2] / 2
    return a[2] @ S @ a[2]


plus, zero, minus = [strain_along_new_z(E) for E in (field, 0, -field)]
linear_strain, quadratic_strain = (plus - minus)/2, (plus + minus)/2 - zero
assert abs(linear_strain / field / d_new[2, 2] - 1) < 1e-8

# Neglected temperature drift (assumed softening law) and antiparallel domains.
softening_distance, cooling = 50.0, 10.0
d_cold = d.copy()
d_cold[0, 4] = d_cold[1, 3] = d15 * softening_distance / (softening_distance - cooling)
cold_change = rotate_piezo(d_cold, a, 2)[2, 2] / d_new[2, 2] - 1
fraction = 0.05
d_mixed = (1 - fraction)*d_new + fraction*rotate_piezo(d_new, -np.eye(3), 2)
domain_change = d_mixed[2, 2] / d_new[2, 2] - 1


def show(label, matrix, digits):
    for number, row in enumerate(matrix, 1):
        print(f"{label} row {number}:", *[f"{x + 0.0:.{digits}f}" for x in
              np.where(np.abs(row) < 1e-9, 0, row)])


print(f"input d31, d33, d15 (pm/V): {d31*1e12:.0f} {d33*1e12:.0f} {d15*1e12:.0f}")
print("input C11 C12 C13 C33 C44 C66 (GPa):",
      *[f"{x/1e9:.0f}" for x in (C11, C12, C13, C33, C44, C66)])
print(f"e31, e33, e15 (C/m2): {e31:.3f} {e33:.3f} {e15:.3f}")
print(f"tilt about y (degrees): {np.degrees(theta):.1f}")
show("d' (pm/V)", d_new * 1e12, 2)
show("e' (C/m2)", e_new, 3)
show("C' (GPa)", C_new / 1e9, 2)
for col in (0, 1, 2, 4):
    print(f"term d'3{col+1} C'{col+1}3 (C/m2): {d_new[2, col]*C_new[col, 2]:.4f}")
print(f"sum of terms, e'33 (C/m2): {d_new[2] @ C_new[:, 2]:.4f}")
print(f"example relative gap e' vs d'C': {example_gap:.1e}")
print(f"largest triclinic gap, 20 rotations: {largest_gap:.1e}")
print(f"no two in d: d'33 (pm/V): {d_wrong[2, 2]*1e12:.2f}")
print(f"no two in d: e'33 from d'C' (C/m2): {(d_wrong @ C_new)[2, 2]:.3f}")
print(f"no two in d: largest gap / largest e' (%): {100*gap_d_wrong:.1f}")
print(f"two put in e: e'33 (C/m2): {e_wrong[2, 2]:.3f}")
print(f"two put in e: largest gap / largest e' (%): {100*gap_e_wrong:.1f}")
print(f"signed permutations blind to a factor wrong in both steps: {permutation_count}")
print(f"a scaled by {scale:.2f}: ratio d'C'/e': {scale_ratio:.4f}")
print(f"opposite rotation: d'35 (pm/V): {d_opposite[2, 4]*1e12:.2f}")
print(f"best tilt for d'33 (degrees): {np.degrees(best_angle):.2f}")
print(f"largest d'33 (pm/V): {-search.fun:.2f}")
print("clamped relative permittivity 11, 33:",
      *[f"{eps_clamped[i, i]/epsilon_0:.0f}" for i in (0, 2)])
print("free relative permittivity 11, 33:",
      *[f"{eps_free[i, i]/epsilon_0:.0f}" for i in (0, 2)])
print(f"C44 at constant displacement (GPa): {C_disp[3, 3]/1e9:.1f}")
print(f"e'33 from that stiffness (C/m2): {e_from_disp[2, 2]:.3f}")
print(f"polarization (uC/cm2): {P_s*100:.0f}; field (kV/cm): {field/1e5:.0f}")
print(f"deduced Q11, Q12, Q44 (m4/C2): {Q11:.4f} {Q12:.4f} {Q44:.4f}")
print(f"linear strain along new z: {linear_strain:.3e}")
print(f"quadratic strain along new z: {quadratic_strain:.3e}")
print(f"quadratic / linear strain (%): {100*quadratic_strain/linear_strain:.2f}")
print(f"assumed distance to softening (K): {softening_distance:.0f}")
print(f"d'33 change on cooling by {cooling:.0f} K (%): {100*cold_change:.1f}")
print(f"antiparallel domain share (%): {100*fraction:.0f}")
print(f"d'33 change from these domains (%): {100*domain_change:.1f}")
print("all assertions hold")
```

It prints:

```
input d31, d33, d15 (pm/V): -35 90 550
input C11 C12 C13 C33 C44 C66 (GPa): 220 130 110 150 60 130
e31, e33, e15 (C/m2): -2.350 5.800 33.000
tilt about y (degrees): 45.0
d' (pm/V) row 1: -213.90 24.75 175.01 0.00 88.39 0.00
d' (pm/V) row 2: 0.00 0.00 0.00 388.91 0.00 -388.91
d' (pm/V) row 3: -175.01 -24.75 213.90 0.00 -88.39 0.00
e' (C/m2) row 1: -24.554 1.662 22.115 0.000 2.881 0.000
e' (C/m2) row 2: 0.000 0.000 0.000 23.335 0.000 -23.335
e' (C/m2) row 3: -22.115 -1.662 24.554 0.000 -2.881 0.000
C' (GPa) row 1: 207.50 120.00 87.50 0.00 17.50 0.00
C' (GPa) row 2: 120.00 220.00 120.00 0.00 10.00 0.00
C' (GPa) row 3: 87.50 120.00 207.50 0.00 17.50 0.00
C' (GPa) row 4: 0.00 0.00 0.00 95.00 0.00 35.00
C' (GPa) row 5: 17.50 10.00 17.50 0.00 37.50 0.00
C' (GPa) row 6: 0.00 0.00 0.00 35.00 0.00 95.00
term d'31 C'13 (C/m2): -15.3133
term d'32 C'23 (C/m2): -2.9698
term d'33 C'33 (C/m2): 44.3842
term d'35 C'53 (C/m2): -1.5468
sum of terms, e'33 (C/m2): 24.5543
example relative gap e' vs d'C': 4.3e-16
largest triclinic gap, 20 rotations: 1.4e-15
no two in d: d'33 (pm/V): 408.35
no two in d: e'33 from d'C' (C/m2): 48.662
no two in d: largest gap / largest e' (%): 98.2
two put in e: e'33 (C/m2): 12.887
two put in e: largest gap / largest e' (%): 50.0
signed permutations blind to a factor wrong in both steps: 48
a scaled by 1.01: ratio d'C'/e': 1.0406
opposite rotation: d'35 (pm/V): 88.39
best tilt for d'33 (degrees): 50.54
largest d'33 (pm/V): 218.20
clamped relative permittivity 11, 33: 2000 60
free relative permittivity 11, 33: 4050 138
C44 at constant displacement (GPa): 121.5
e'33 from that stiffness (C/m2): 50.047
polarization (uC/cm2): 26; field (kV/cm): 1
deduced Q11, Q12, Q44 (m4/C2): 0.1421 -0.0553 0.0590
linear strain along new z: 2.139e-05
quadratic strain along new z: 2.860e-07
quadratic / linear strain (%): 1.34
assumed distance to softening (K): 50
d'33 change on cooling by 10 K (%): 22.7
antiparallel domain share (%): 5
d'33 change from these domains (%): -10.0
all assertions hold
```
